# Nitrogen Dependence of Magnesium Formation Energy in GaN Capped by Mg3N2, part 2

Magnesium on gallium sites in GaN is an acceptor. We ask how its formation energy $E_f(q)$, in charge state $q$, responds to the nitrogen chemical potential $\mu_{\rm N}$ when Mg$_3$N$_2$ limits the magnesium supply. "Slope" means the derivative of $E_f$ with respect to $\mu_{\rm N}$.

Energies are in eV. The potentials $\mu_{\rm Ga}$, $\mu_{\rm N}$ and $\mu_{\rm Mg}$ are per atom, relative to the metals and half an N$_2$ molecule. The Fermi level $E_F$ is measured from the valence-band edge. $H_{\rm GaN}$ and $H_{\rm nit}$ are the formation energies of GaN and Mg$_3$N$_2$ per formula unit. $D_q$ is the substitution energy at elemental references and $E_F=0$, with $D_0=D$.

The first derivation used phase equilibrium:

$$
\mu_{\rm Ga}+\mu_{\rm N}=H_{\rm GaN},
\tag{2}
$$

$$
E_f(q)=D_q+H_{\rm GaN}-\frac{H_{\rm nit}}{3}
-\frac{\mu_{\rm N}}{3}+qE_F .
\tag{6}
$$

$$
\left(\frac{\partial E_f(q)}{\partial\mu_{\rm N}}\right)_{T,E_F}=-\frac13 .
\tag{7}
$$

For charged defects $i$ with charges $q_i$, concentrations $c_i$ and nitrogen slopes $s_i$ at fixed $E_F$, neutrality with hole and electron densities $p$ and $n$ gives $F'=dE_F/d\mu_{\rm N}$:

$$
F'=-\frac{\sum_i q_ic_is_i}{p+n+\sum_i q_i^2c_i}.
\tag{11}
$$

The total slope for Mg$^-$, of density $A$, is $-1/3-F'$.

The second derivation counts atoms in a vessel with fixed metal stock, open only to nitrogen. For neutral magnesium occupying a fraction $x$ of cation sites, it gave

$$
H_{\rm GaN}+D-\frac{H_{\rm nit}}{3}-\frac{\mu_{\rm N}}{3}+kT\ln x=0 .
\tag{16}
$$

$$
\tfrac13\,{\rm Mg_3N_2}+\tfrac13\,{\rm N}
\longrightarrow {\rm Mg\ and\ N\ on\ GaN\ lattice\ sites}.
\tag{17}
$$

The example takes $H_{\rm GaN}=-1.2$ eV, $H_{\rm nit}=-4.8$ eV, $D=0.8$ eV and 1300 K ($kT=0.112$ eV). The static window runs from $\mu_{\rm N}=-1.2$ eV (Ga-rich) to $0$ (N-rich), where $E_f(0)$ is 1.6 and 1.2 eV.

### Ionized magnesium by the same counting

A charged defect must enter together with something that balances it. Let one Mg$^-$ enter with one hole. Ionization costs the acceptor level, $\varepsilon_a=0.2$ eV, measured from the valence-band edge. For nondegenerate holes the thermal term is $kT\ln(p/N_V)$, where $N_V$ is the effective density of states of the valence band. With $N_s$ gallium sites per volume, the condition of no further gain is

$$
E_f(0)+\varepsilon_a+kT\ln\frac{A}{N_s}+kT\ln\frac{p}{N_V}=0 .
$$

Hence

$$
Ap=N_sN_V\exp\!\left[-\frac{E_f(0)+\varepsilon_a}{kT}\right]
\propto e^{\mu_{\rm N}/3kT}.
\tag{18}
$$

If $p=A$, then $A\propto e^{\mu_{\rm N}/6kT}$. The third of a nitrogen atom is shared between two particles whose densities must grow together, which gives the slope of $-1/6$ for each.

Nitrogen vacancies with charge $3+$ can also balance the acceptors. The removed atom goes to the reservoir, so their nitrogen slope at fixed $E_F$ is $+1$. Three Mg$^-$ and one vacancy are neutral together, and they form by

$$
{\rm Mg_3N_2}\longrightarrow
3\,{\rm Mg}^-+2\,{\rm N\ on\ N\ sites}+{\rm one\ vacancy}^{3+}.
\tag{19}
$$

Three new cation sites require three nitrogen sites. The precipitate fills two, and the third stays empty. No nitrogen is exchanged with the reservoir, so the product $A^3V$, with $V$ the vacancy density, does not depend on $\mu_{\rm N}$. When vacancies provide nearly all the compensation, $A=3V$ and the Mg$^-$ density does not respond to nitrogen at all. Equation (11) agrees: its numerator sum is $A/3+3V=4V$, its denominator is $A+9V=12V$, so $F'=-1/3$ and the total slope is $-1/3+1/3=0$.

Hydrogen gives two answers, depending on what is held fixed. With H$^+$ balancing Mg$^-$ at fixed hydrogen potential $\mu_{\rm H}$, the product of their densities varies as $e^{\mu_{\rm N}/3kT}$, and the slope is again $-1/6$. If both elements are instead in equilibrium with ammonia at fixed potential, $\mu_{\rm N}+3\mu_{\rm H}$ is constant. The pair takes one-third N and one H from the reservoirs, which is one-third of an ammonia molecule. Its cost is then fixed, and the slope is zero.

Numerical solutions of charge neutrality with Fermi–Dirac carriers give $-0.167$ for holes, $-0.167$ for hydrogen at fixed $\mu_{\rm H}$, and zero to four decimals for dominant vacancies.

### A growth example

Take $N_s=4.4\times10^{22}$ cm$^{-3}$, a gap of 2.9 eV at 1300 K, and density-of-states masses of 1.5 for holes and 0.2 for electrons, in units of the electron mass. These are again rough values for GaN. They give $N_V=4.16\times10^{20}$ cm$^{-3}$.

At the Ga-rich end the exponent in (18) contains $1.6+0.2=1.8$ eV. Without vacancies, neutrality gives

$$
p=A=\sqrt{N_sN_V}\;e^{-1.8/(2\times0.112)}
\approx1.4\times10^{18}\ {\rm cm^{-3}},
$$

with $E_F=0.64$ eV and $E_f(-1)=1.8-0.64=1.16$ eV. These are carriers at growth temperature, not the hole density of a cooled device.

Now add nitrogen vacancies, in the $3+$ state only, with an assumed formation energy of $-0.5$ eV at $E_F=0$ and the Ga-rich end. The solution is $p=1.24$, $A=1.55$ and $V=0.102$, all in $10^{18}$ cm$^{-3}$. Equation (11) then gives the slope

$$
-\frac13+\frac{1.55/3+3(0.102)}
{1.24+1.55+9(0.102)}\approx-0.11 .
$$

Vacancies are few, but each carries three charges and has a nitrogen slope of $+1$, so they supply 0.31 of the 0.82 in the numerator. This outweighs their ninefold count in the denominator, which alone would push the slope back towards $-1/3$. At $\mu_{\rm N}=-0.6$ eV they have become rare, and the slope is $-0.164$, close to the hole-balanced limit. Between these two points Mg$^-$ grows from $1.55\times10^{18}$ to $3.40\times10^{18}$ cm$^{-3}$, a factor of 2.2. At fixed Fermi level the factor would have been $e^{0.2/0.112}\approx6$.

The restriction to one charge state matters. A vacancy can also carry a single positive charge, and it prefers to do so once $E_F$ lies above its $3+/+$ level. If that level were at 0.5 eV, singly charged vacancies would reach about $1.1\times10^{18}$ cm$^{-3}$ at the Ga-rich end, and the slope there would be about $+0.10$: a small rise in nitrogen potential from that end would then reduce the Mg$^-$ density. The slope changes sign about 0.1 eV above the Ga-rich end, and beyond that point more nitrogen raises the density again. The value $-0.11$ belongs to the restricted example, not to GaN in general.

### Nitrogen pressure

For ideal N$_2$ in equilibrium with the solids, a pressure increase by a factor $r$ raises $\mu_{\rm N}$ by $(kT/2)\ln r$; the half appears because a molecule holds two atoms. Neutral magnesium then scales as $r^{1/6}$, and hole-balanced Mg$^-$ as $r^{1/12}$. A tenfold pressure raises $\mu_{\rm N}$ by 0.129 eV and lowers the neutral formation energy by 0.043 eV. The densities grow by factors of 1.47 and 1.21.

In the ideal-gas range, pressure is thus a weak control at the solubility limit. Crossing the full 1.2 eV window would require $r=e^{2.4/0.112}$, about $2\times10^9$, far outside the ideal-gas description. For dense nitrogen, $r$ must be read as a ratio of fugacities, which grow much faster than the pressure; a rough hard-sphere estimate reaches this ratio at a few GPa, starting from 1 bar. At vapour-growth pressures the ends of the window are reference points, not a pressure scan.

### Effects left out of the example

Lattice vibrations change the intercept. By (17), the number of atoms in solids rises from $5/3$ to 2. If every solid atom had an Einstein temperature of 450 K, its vibrational free energy would be $-0.355$ eV, and the extra third of an atom would lower $E_f$ by 0.12 eV. A 10% difference in the frequencies of Mg$_3$N$_2$ would matter by about 0.05 eV. At fixed temperature these terms do not depend on $\mu_{\rm N}$, so the slope stands. The pressure–volume term of GaN changes between 1 and 10 bar by about $10^{-4}$ eV per formula unit, small beside 0.129 eV.

For the vacancy-free Ga-rich case, degeneracy lowers the hole density by 0.12% relative to the Boltzmann value at the same Fermi level. Neutral magnesium, with an assumed degeneracy factor of 4, amounts to $1.1\times10^{17}$ cm$^{-3}$, or 8% of Mg$^-$; because it follows the steeper slope, it reaches nearly half of Mg$^-$ at the N-rich end. Screening by the other charges, with a relative permittivity of 9, shifts the defect energy by about 0.018 eV. This shift grows as the square root of the charge density, which itself varies as $e^{\mu_{\rm N}/6kT}$. Its nitrogen slope is therefore about $0.018/(12\times0.112)\approx0.013$ in magnitude, a correction of some 8% to the slope of $-1/6$ before any feedback. The correction makes the response steeper and grows with the density: with ions and holes screened self-consistently in the Debye–Hückel approximation, $-kT\,d\ln A/d\mu_{\rm N}$ becomes $-0.18$ at the Ga-rich end and about $-0.22$ at the N-rich end, and $A$ itself rises by 19% and about 65%.

### The real case

The temperature is in the range used for vapour-phase growth of GaN, but the energies are round inputs. The model's absolute Mg$^-$ density should not be used for design: an error of 0.1 eV in $E_f(0)$ alone changes the hole-balanced density by $e^{0.1/0.224}\approx1.6$. Growth from ammonia also brings in hydrogen, which the example's densities omit. Hydrogen raises the magnesium solubility by supplying a balancing charge, and where it supplies nearly all of that charge the slope for isolated Mg$^-$ is $-1/6$ or zero, depending on which potentials are fixed. Neutral Mg–H pairs, also omitted here, follow $-1/3$ at fixed $\mu_{\rm H}$ and zero at fixed ammonia potential; if they hold a large share of the magnesium, the total solubility at fixed $\mu_{\rm H}$ has a slope between $-1/6$ and $-1/3$. A layer grown below the precipitation limit has its magnesium content set by supply and incorporation kinetics, and (7) does not predict its response. Finally, the ideal-gas estimate for N$_2$ at 1 bar and 1300 K is $\mu_{\rm N}=-1.39$ eV, below the static window. That window rests on a rounded $H_{\rm GaN}$ and omits the thermal free energies of the condensed phases, so it cannot decide whether GaN survives there.

### What each derivation assumes

Both derivations take GaN and Mg$_3$N$_2$ to be in equilibrium with the same nitrogen reservoir, and both treat the precipitate as a phase of fixed composition without interface energy.

The first assumes that gallium and magnesium have well-defined chemical potentials throughout the system. It needs no model of how the dopants are arranged to obtain the energy slope, and it shows at once what happens when another phase sets the cap. It must be told, however, that the cap has been reached.

The second assumes a fixed stock of metal atoms and, to obtain a concentration, independent dopants mixed at random. In return it finds out whether a precipitate exists and identifies the nitrogen that is exchanged. Its central quantity is the nitrogen uptake per dissolved atom, which gives one-third for neutral magnesium and zero for the complete set in (19).

The two agree beyond leading order in dilution within this random-mixing model. Site statistics with reservoirs give $x/(1-x)=e^{-(D+\mu_{\rm Ga}-\mu_{\rm Mg})/kT}$. When a fraction $x$ of the sites is lost to magnesium, the host condition (2) becomes $\mu_{\rm Ga}+\mu_{\rm N}=H_{\rm GaN}+kT\ln(1-x)$. Inserting it gives a factor $1/(1-x)$ on the right, which cancels the one on the left and leaves $x=e^{-E_f(0)/kT}$, as in (16). Here $E_f(0)$ means the expression (6) with the pure-host value $H_{\rm GaN}$. At the fractions of the example the distinction has no practical effect.

## Numbers as computed

```
Temperature 1300 K, kT = 0.1120 eV
H(GaN) = -1.2 eV, H(Mg3N2) = -4.8 eV per formula
Swap energy D = 0.8 eV, acceptor level 0.2 eV
Gap 2.9 eV, masses: electron 0.2, hole 1.5 m_e
Ga site density 4.4e+22 cm^-3, permittivity 9
N vacancy 3+ energy, E_F=0, Ga-rich: -0.5 eV
Ga-rich: mu_N -1.20, mu_Ga 0.00, mu_Mg -0.800, E_f(neutral) 1.600 eV
middle: mu_N -0.60, mu_Ga -0.60, mu_Mg -1.200, E_f(neutral) 1.400 eV
N-rich: mu_N 0.00, mu_Ga -1.20, mu_Mg -1.600, E_f(neutral) 1.200 eV
Slope from linear program: -0.33333
Slope from grand-potential minimum: -0.33334
Dissolved neutral fraction, Ga-rich: 6.269e-07
Dissolved neutral fraction, N-rich: 2.228e-05
Weak nitride H = -2.0 eV: metal-cap slope -1.0000, nitride-cap slope -0.3333
Per dissolved Mg: Mg3N2 used 0.3333, N 0.3333
N taken up for 3 Mg plus 1 N vacancy: 0.0000
Tenfold N2 pressure: mu_N rises 0.1290 eV
  neutral E_f falls 0.0430 eV
  neutral Mg grows by factor 1.468
  hole-balanced Mg- grows by factor 1.211
Mg- slope, E_f raised 4 eV (intrinsic): -0.3333, Mg-/(p+n) = 6.2e-09
Mg- slope, E_f raised 2 eV (mixed): -0.2644, formula -0.2644, Mg-/(p+n) = 0.261
Mg- slope, hole-balanced: -0.1666
Mg- slope, H+ balanced (H+ energy -0.5 eV): -0.1667
Mg- slope, vacancy-balanced (energy -3.0 eV): -0.0000
Band densities: N_C 2.025e+19, N_V 4.159e+20 cm^-3
No vacancies, Ga-rich: E_F 0.639 eV, E_f(Mg-) 1.161 eV
  holes 1.386e+18, electrons 3.470e+10, Mg- 1.386e+18 cm^-3
With vacancies, Ga-rich: E_F 0.651 eV, E_f(Mg-) 1.149 eV
  holes 1.242e+18, Mg- 1.548e+18, vacancies 1.020e+17 cm^-3
  Mg- slope: numeric -0.1116, formula -0.1116
With vacancies, middle: E_F 0.539 eV, E_f(Mg-) 1.061 eV
  holes 3.368e+18, Mg- 3.397e+18, vacancies 9.652e+15 cm^-3
  Mg- slope: numeric -0.1636, formula -0.1638
Neglected effects (Ga-rich, no vacancies):
  hole degeneracy lowers p by 0.12 %
  neutral Mg with degeneracy factor 4: 1.10e+17 cm^-3
  screening length 4.48 nm, energy shift about 0.018 eV
  vibrations, Einstein 450 K: -0.355 eV per atom
  resulting E_f shift (1/3 atom): -0.118 eV
  10 % frequency mismatch in Mg3N2: 0.053 eV
  GaN compression term, 1 to 10 bar: 1.3e-04 eV
  N2 gas at 1 bar: mu_N = -1.387 eV from 0 K N2
```
